\section*{Acoustic radiation cutoff of a flexing round beam}

A flexural wave on a long round beam radiates sound sideways if it runs along the beam faster than sound in the surrounding fluid. A slower wave carries fluid mass with it and has no radiation damping. One fluid mode suffices to derive both statements.

\subsection*{Model and conventions}

The beam is an infinite cylinder of radius $a$ along $z$, in an unbounded, inviscid fluid at rest with density $\rho$ and sound speed $c$. The motion is small, so the acoustic equations are linear. The beam moves along $x$ with prescribed velocity
\begin{equation}
v(z,t)=\mathrm{Re}\left[V e^{i(qz-\omega t)}\right],\qquad \omega>0,\quad q\ge 0 .
\end{equation}
Let $k=\omega/c$, and let $\theta$ be the polar angle from $x$. The force per length on the beam has the complex amplitude
\begin{equation}
F=-(b-i\omega m)V ,
\end{equation}
where $b$ is the damping coefficient per length and $m$ the added mass per length. The mean power per length given to the fluid is $b|V|^2/2$.

The normal velocity at the surface is $V\cos\theta$ times the travelling-wave factor. The wave equation separates in cylindrical coordinates, so the pressure contains the same single angular harmonic and the same $q$:
\begin{equation}
p=f(r)\cos\theta\,e^{i(qz-\omega t)},\qquad
f''+\frac{f'}{r}+\left(k^2-q^2-\frac{1}{r^2}\right)f=0 .
\end{equation}
The radial momentum equation at the surface gives $f'(a)=i\omega\rho V$. Integrating the pressure around the circumference gives $F=-\pi a f(a)$.

\subsection*{Fast wave: $q<k$}

Let $\kappa=\sqrt{k^2-q^2}$. With the time factor $e^{-i\omega t}$, the outgoing solution is the Hankel function $H_1=J_1+iY_1$:
\begin{equation}
f(r)=\frac{i\omega\rho V}{\kappa}\,\frac{H_1(\kappa r)}{H_1'(\kappa a)} .
\end{equation}
A prime on a Bessel function means the derivative with respect to its argument. The force then gives
\begin{equation}
b=\mathrm{Re}\left[\frac{i\pi a\omega\rho}{\kappa}\,\frac{H_1(\kappa a)}{H_1'(\kappa a)}\right].
\end{equation}
The Wronskian $J_1(s)Y_1'(s)-J_1'(s)Y_1(s)=2/(\pi s)$ reduces this to
\begin{equation}
b=\frac{2\rho\omega}{\kappa^2\,|H_1'(\kappa a)|^2} .
\end{equation}
This holds for any $\kappa a>0$. The same Wronskian at radius $r$ shows that the outward power per length,
\begin{equation}
\frac12\,\mathrm{Re}\int_0^{2\pi}p\,v_r^*\,r\,d\theta=\frac12\,b|V|^2 ,
\end{equation}
does not depend on $r$. The energy lost by the beam therefore leaves as sound.

\subsection*{Slow wave: $q>k$}

Let $\chi=\sqrt{q^2-k^2}$. The solution that decays outward contains the modified Bessel function $K_1$, which is real:
\begin{equation}
f(r)=\frac{i\omega\rho V}{\chi}\,\frac{K_1(\chi r)}{K_1'(\chi a)},\qquad
b=0,\qquad m=-\frac{\pi a\rho}{\chi}\,\frac{K_1(\chi a)}{K_1'(\chi a)} .
\end{equation}
Since $K_1>0$ and $K_1'<0$, the added mass is positive. The pressure is a quarter period out of phase with the velocity and does no mean work. The zero damping needs no condition on the radius.

At $q=k$ the decaying solution is $f=-i\omega\rho Va^2/r$. It gives $b=0$ and $m=\pi\rho a^2$.

\subsection*{Comparison with the thin-beam law}

For small $s$, $|H_1'(s)|\to 2/(\pi s^2)$. Inserting this into the closed form gives, for $ka\ll1$,
\begin{equation}
b_0=
\begin{cases}
\dfrac{\pi^2}{2}\,\rho\omega a^4\,(k^2-q^2), & q<k,\\
0, & q\ge k .
\end{cases}
\end{equation}
The condition $ka\ll1$ ensures $\kappa a\ll1$, because $\kappa\le k$. With $s=\kappa a$ and Euler's constant $\gamma$, the next term of the expansion is
\begin{equation}
\frac{b}{b_0}=1+s^2\left(\ln\frac{2}{s}-\gamma-\frac12\right)+O(s^4\ln^2 s),\qquad q<k .
\end{equation}

\subsection*{Numbers for a model microbeam}

Take a beam of radius 5 µm driven at 1 MHz in a model gas with assumed density 1.8 kg/m$^3$ and assumed sound speed 270 m/s. Then $ka=$ 0.116, and the cutoff flexural wavelength is $2\pi/k=$ 270 µm. Three prescribed flexural wavelengths $\lambda=2\pi/q$ give:

\begin{center}
\begin{tabular}{cccc}
$\lambda$ (µm) & $q/k$ & $b$ (mg m$^{-1}$ s$^{-1}$) & $b_0$ (mg m$^{-1}$ s$^{-1}$)\\
\hline
400 & 0.675 & 10.44 & 10.28\\
300 & 0.900 & 3.613 & 3.589\\
200 & 1.35 & 0 & 0
\end{tabular}
\end{center}

In the first two rows the closed form exceeds the thin-beam law by 1.53\% and 0.670\%. In the third row the wave is slower than sound: its damping vanishes, its added mass is 0.974 times $\pi\rho a^2$, and its pressure has the radial decay length $1/\chi=$ 47.4 µm in the far exponential tail.

The coefficients depend on $q^2$, so waves with $+q$ and $-q$ have the same $b$ and $m$. By linearity, a standing wave on the infinite beam has the same cutoff.